\section*{From the Liechtenstein functional to the Dudarev penalty with U minus J, part 2}

A density functional is corrected for the interaction in one correlated shell by adding $E_{ee}-E_{dc}$, the explicit mean-field interaction energy minus the double counting. The question is when this correction reduces to the Dudarev penalty, which depends on $U_{\mathrm{eff}}=U-J$ alone. Energies are in eV; spins are collinear, without spin-orbit coupling.

The shell has $M$ orthonormal real orbitals $\phi_a$ ($M=5$ for a $d$ shell) and Hermitian occupation matrices $n^\sigma_{ac}=\langle c^\dagger_{a\sigma}c_{c\sigma}\rangle$ with eigenvalues between 0 and 1 and traces $N_\sigma$. The screened Coulomb elements $v_{abcd}$ take electron 1 from $c$ to $a$ and electron 2 from $d$ to $b$. For any such tensor,
\begin{equation}
E_{ee}=\frac12\sum_\sigma\sum_{abcd}\left(v_{abcd}-v_{abdc}\right)n^\sigma_{ac}n^\sigma_{bd}
+\sum_{abcd}v_{abcd}\,n^\uparrow_{ac}n^\downarrow_{bd}.
\label{eq:liech}
\end{equation}
The double counting in the fully localized limit is
\begin{equation}
E_{dc}=\frac U2N(N-1)-\frac J2\sum_\sigma N_\sigma(N_\sigma-1),
\qquad N=N_\uparrow+N_\downarrow .
\label{eq:dc}
\end{equation}

The uniform model sets, in one fixed real basis, $v_{abab}=U$ for all $a,b$, $v_{abba}=v_{aabb}=J$ for $a\neq b$, and all other elements to zero. Then
\begin{equation}
v_{abcd}-v_{abdc}=(U-J)\left(\delta_{ac}\delta_{bd}-\delta_{ad}\delta_{bc}\right),
\label{eq:anti}
\end{equation}
and the correction is
\begin{equation}
E_{ee}-E_{dc}=E_{\mathrm{pen}}+R,\qquad
E_{\mathrm{pen}}=\frac{U-J}{2}\sum_\sigma\mathrm{Tr}\left(n^\sigma-n^\sigma n^\sigma\right),
\label{eq:pen}
\end{equation}
with $R=2J\sum_{a\neq b}\mathrm{Re}\,n^\uparrow_{ab}\,\mathrm{Re}\,n^\downarrow_{ab}$, evaluated in that basis. The remainder $R$ vanishes if $J=0$ or if at least one of the two matrices is diagonal there. The Dudarev functional keeps $E_{\mathrm{pen}}$ and drops $R$.

The random tests listed in the numerical output compared this reduction, with $R$ included, with direct summation over the four indices for random Hermitian matrices, at $M=2,3,5,7$, $U=6.3$ eV, and $J=0$ and $0.9$ eV.

\subsection{The potential}

If $\lambda_{i\sigma}$ are the eigenvalues of $n^\sigma$, the penalty is $\tfrac12(U-J)\sum_{i\sigma}\lambda_{i\sigma}(1-\lambda_{i\sigma})$. For $U>J$ and $0\leq\lambda_{i\sigma}\leq1$ no term is negative, and the sum vanishes when every eigenvalue is 0 or 1, and in no other case.

A one-electron operator $\sum_{ac}h^\sigma_{ac}c^\dagger_{a\sigma}c_{c\sigma}$ has the mean value $\sum_{ac}h^\sigma_{ac}n^\sigma_{ac}$. The potential matrix that enters the Kohn--Sham equations is therefore $h^\sigma_{ac}=\partial E/\partial n^\sigma_{ac}$. Since $\mathrm{Tr}(n^\sigma n^\sigma)=\sum_{ab}n^\sigma_{ab}n^\sigma_{ba}$ contains each product twice, its derivative is $2n^\sigma_{ca}$, and
\begin{equation}
h^\sigma_{ac}=(U-J)\left(\tfrac12\delta_{ac}-n^\sigma_{ca}\right).
\label{eq:pot}
\end{equation}
The indices of $n$ are transposed. This matters when the occupation matrix is complex and is stored as $\langle c_a^\dagger c_c\rangle$. If the code stores $\rho_{ca}=\langle c_a^\dagger c_c\rangle$ instead, the formula reads $h=(U-J)(\tfrac12-\rho)$ without a transpose. The program tests the transposed matrix $V_{ca}=h_{ac}$, that is $V=(U-J)(\tfrac12-n)$, for which a small change $\delta n$ alters the energy by $\mathrm{Tr}(V\,\delta n)$.

A full orbital is lowered by $(U-J)/2$, an empty one is raised by the same amount, and a half-filled one is not shifted. At fixed occupations the potential thus separates full from empty orbitals by $U-J$.

When the total energy is assembled from the sum of the Kohn--Sham eigenvalues, that sum already contains $\sum_{\sigma ac}h^\sigma_{ac}n^\sigma_{ac}=(U-J)\sum_\sigma[\tfrac12N_\sigma-\mathrm{Tr}(n^\sigma n^\sigma)]$. The term still to be added is
\begin{equation}
E_{\mathrm{pen}}-\sum_{\sigma ac}h^\sigma_{ac}n^\sigma_{ac}
=\frac{U-J}{2}\sum_\sigma\mathrm{Tr}(n^\sigma n^\sigma).
\end{equation}

If $R$ were kept, it would add $2J\,\mathrm{Re}\,n^\downarrow_{ab}$ to $h^\uparrow_{ab}$ for $a\neq b$, and likewise with the spins interchanged. The energy $R$ vanishes when one matrix is diagonal, but both added potentials vanish for $J\neq0$ only if the off-diagonal real parts of both matrices are zero. Agreement of energies is thus a weaker condition than agreement of potentials.

\subsection{Which U and which J}

The Coulomb elements of a real $d$ shell with a spherically symmetric interaction are not uniform. They follow from three Slater integrals $F^0,F^2,F^4$. Let $\phi_a$ now denote the angular part of an orbital, $\Omega$ a direction and $\gamma$ the angle between $\Omega$ and $\Omega'$:
\begin{equation}
v_{abcd}=\sum_{k=0,2,4}F^k\int\!\!\int\phi_a\phi_c(\Omega)\,P_k(\cos\gamma)\,
\phi_b\phi_d(\Omega')\,d\Omega\,d\Omega' .
\end{equation}
Two averages connect them with $U$ and $J$. The addition theorem for spherical harmonics gives $\sum_a\phi_a(\Omega)\phi_a(\Omega')=(5/4\pi)P_2(\cos\gamma)$. At $\Omega=\Omega'$ this is the constant $5/4\pi$, so in the sum of all direct elements the terms $k=2,4$ integrate to zero:
\begin{equation}
\sum_{ab}v_{abab}=25F^0 .
\end{equation}
The mean direct element is $F^0$, and this is taken as $U$. For the exchange elements the addition theorem is used twice:
\begin{equation}
\sum_{ab}v_{abba}=\sum_kF^k\left(\frac{5}{4\pi}\right)^2 4\pi\cdot2\pi\int_{-1}^{1}P_2(x)^2P_k(x)\,dx .
\end{equation}
With $P_2^2=\tfrac15P_0+\tfrac27P_2+\tfrac{18}{35}P_4$ and $\int_{-1}^1P_k^2dx=2/(2k+1)$, the integrals are $\tfrac25$, $\tfrac4{35}$ and $\tfrac4{35}$ for $k=0,2,4$. The prefactor is $25/2$, so
\begin{equation}
\sum_{ab}v_{abba}=5F^0+\frac{10}{7}\left(F^2+F^4\right).
\label{eq:exsum}
\end{equation}
In the difference of the two sums the terms with $a=b$ cancel, and 20 ordered pairs remain. The mean of direct minus exchange over these pairs is
\begin{equation}
\frac1{20}\sum_{a\neq b}\left(v_{abab}-v_{abba}\right)=F^0-\frac{F^2+F^4}{14}.
\end{equation}
Equation~\eqref{eq:anti} shows that in the uniform model this quantity is $U-J$. With $U=F^0$ it follows that $J=(F^2+F^4)/14$.

This $J$ is not the mean exchange integral. The orbital $3z^2-r^2$ has the density $(5/4\pi)P_2(z)^2$, where $z$ is the cosine of the polar angle. Let $p_k$ be the coefficients of $P_2^2$ given above. Integrating $P_k(\cos\gamma)P_k(z')$ over $\Omega'$ gives $4\pi P_k(z)/(2k+1)$, and the second integration gives the self-repulsion
\begin{equation}
v_{aaaa}=\sum_kF^k\frac{25\,p_k^2}{(2k+1)^2}
=F^0+\frac4{49}\left(F^2+F^4\right)=U+\frac87J .
\end{equation}
Numerical quadrature with the parameters used below gives the same value for all five real orbitals. Removing these five terms from Eq.~\eqref{eq:exsum} leaves $20J-\tfrac{40}7J=\tfrac{100}7J$ for 20 pairs, a mean exchange integral of $\tfrac57J$. For real $d$ orbitals with a common radial function and a spherically symmetric interaction, the mean exchange integral must therefore be multiplied by $7/5$ before it is used as this $J$. In a crystal the $e_g$ and $t_{2g}$ orbitals can differ in radial shape, and the factor is then only approximate.

\subsection{A nickel ion in nickel oxide}

Nickel oxide is studied as a switching layer in resistive memories. Its nickel ion is close to a high-spin $d^8$ configuration: the majority spin is full, and in the minority spin the three $t_{2g}$ orbitals are full and the two $e_g$ orbitals nearly empty. The round parameters are $U=7$ eV and $J=1$ eV, so $U_{\mathrm{eff}}=6$ eV. The chosen occupations per orbital are 0.99 ($t_{2g}$) and 0.97 ($e_g$) for spin up, and 0.98 and 0.15 for spin down. They are held fixed throughout. Both matrices are diagonal in the cubic axes, so $R=0$ there. The traces are
\begin{align}
\mathrm{Tr}(n^\uparrow-n^\uparrow n^\uparrow)&=3(0.99)(0.01)+2(0.97)(0.03)=0.0879,\\
\mathrm{Tr}(n^\downarrow-n^\downarrow n^\downarrow)&=3(0.98)(0.02)+2(0.15)(0.85)=0.3138,
\end{align}
and the penalty is
\begin{equation}
E_{\mathrm{pen}}=\tfrac12(6\ \mathrm{eV})(0.0879+0.3138)=1.205\ \mathrm{eV}
=1.93\times10^{-19}\ \mathrm J .
\end{equation}
The long route gives the same number: the interaction energy is 191.931 eV and the double counting 190.726 eV. The correction is a small difference of two large energies; coding the penalty directly avoids the subtraction. The two minority $e_g$ orbitals supply $3\times0.255=0.765$ eV of it.

Table~\ref{tab:pot} compares the potentials of Eq.~\eqref{eq:pot} with those of the full Slater tensor for the same $U$ and $J$, the same double counting and $F^4/F^2=0.625$, a rough typical ratio for $3d$ shells.

\begin{table}[h]
\centering
\begin{tabular}{lrr}
Orbital & Uniform (eV) & Full tensor (eV)\\
up $t_{2g}$ & $-2.94$ & $-2.66$\\
up $e_g$ & $-2.82$ & $-3.24$\\
down $t_{2g}$ & $-2.88$ & $-3.16$\\
down $e_g$ & $2.10$ & $2.52$
\end{tabular}
\caption{Orbital potentials at fixed occupations.}
\label{tab:pot}
\end{table}

The spin splitting of the $e_g$ potential is $6\,(0.97-0.15)=4.92$ eV in the uniform model and 5.75 eV with the full tensor, larger by 17\,\% of the uniform value. The full tensor also reverses the order of the two majority potentials. The correction energy falls from 1.205 to 0.866 eV, that is by 28\,\% of the penalty. Together, these changes in potentials and energy come from the non-uniform elements of the full tensor: direct elements between different orbitals range from 6.37 to 7.29 eV, the self-repulsion is 8.14 eV, and exchange elements range from 0.43 to 0.89 eV. The uniform model replaces them all by two numbers.

\subsection{Sensitivity to choices}

The occupations depend on the projectors that define the shell. If other projectors lower every occupation by 5\,\%, with $U$ and $J$ unchanged, the penalty rises from 1.205 to 2.249 eV. The reason is visible in $\lambda(1-\lambda)$: a full orbital contributes nothing, but at $\lambda=0.95$ it contributes 0.0475, and this shell has eight nearly full orbitals. Of the variations tried here this one moves the energy most. Total energies can therefore be compared only if they were computed with the same projectors and the same $U_{\mathrm{eff}}$. Raising $U$ by 1 eV at fixed occupations adds $\tfrac12(0.4017)=0.20$ eV to the penalty and 0.82 eV to the $e_g$ splitting.

The double counting must match the density functional. If the functional is not spin-polarized, the exchange part of $E_{dc}$ is evaluated with $N/2$ electrons in each spin. With $m=N_\uparrow-N_\downarrow$ and $\sum_\sigma N_\sigma^2=\tfrac12(N^2+m^2)$, the two exchange parts are
\begin{align}
\text{spin-resolved:}\quad&-\tfrac J4\left(N^2+m^2\right)+\tfrac J2N,\\
\text{spin-averaged:}\quad&-\tfrac J4N^2+\tfrac J2N .
\end{align}
The averaged double counting is larger by $Jm^2/4$, so the correction becomes $E_{\mathrm{pen}}+R-Jm^2/4$. For $m\neq0$ it is then no longer a function of $U-J$ alone, even where $R=0$. Here $m=1.67$, and the change is $-0.70$ eV, more than half of the penalty.

The remainder $R$ can appear when the axes in which $U$ and $J$ are declared uniform do not follow the crystal. Turn them by $22.5^\circ$ about $z$. The orbitals $xy$ and $x^2-y^2$ then mix by $45^\circ$, and the off-diagonal element has the magnitude of half the difference of the two occupations: $0.01$ for spin up and $0.415$ for spin down. The sum in $R$ has two equal terms, so
\begin{equation}
R=2(1\ \mathrm{eV})\cdot2\cdot(0.01)(0.415)=0.017\ \mathrm{eV}.
\end{equation}
It is small because the majority spin is almost a multiple of the unit matrix. An ideal low-spin $d^6$ ion, with full $t_{2g}$ and empty $e_g$ orbitals in both spins, has both off-diagonal elements equal to $\tfrac12$ in magnitude, and the same turn gives $R=1$ eV. Its penalty is zero in every frame. The full Slater tensor also gives no change of energy under this turn, for either ion, so the dependence of $R$ on the frame is an artefact of declaring $U$ and $J$ uniform in one frame. It does not follow that a real shell has no opposite-spin energy beyond $UN_\uparrow N_\downarrow$. For two electrons of opposite spin in one real $d$ orbital, or two holes in one orbital as in an ideal low-spin $d^8$ ion, the penalty is zero, while the full tensor gives $v_{aaaa}-U=\tfrac87J=1.14$ eV in every frame; the average of $R$ over all orientations of the axes has about the same value. For the low-spin $d^6$ ion the full tensor gives a correction of only $-0.007$ eV, because an opposite-spin part of $+1.03$ eV and an equal-spin part of $-1.03$ eV nearly cancel. Dropping $R$ removes the frame dependence, but it can leave an error of order $J$ where both spins occupy the same orbitals of a partly filled shell.

\subsection{The model beside the material}

Values of $U_{\mathrm{eff}}$ of roughly 5 to 7 eV are in common use for nickel oxide, so 6 eV is not far from typical; the occupations are plausible for a partly covalent oxide but depend on the projectors. The $e_g$ splitting of 4.92 eV is a difference of potentials on one ion. It is not the band gap, which also depends on oxygen states, on hybridization and on the response of the occupations. Switching layers contain vacancies and distorted sites, which break the assumption of one cubic ion with one $U$. If a site differed by 1 eV in $U$ at the same occupations, its penalty would move by 0.20 eV and its $e_g$ splitting by 0.82 eV. The change of the occupations themselves is not estimated here, nor is spin-orbit coupling.

\subsection{Using one code to test another}

Because $U$ and $J$ enter the penalty through their difference, the pairs $(7,1)$ and $(6,0)$ eV give identical Dudarev calculations. They are not identical in a code that uses the full Slater tensor. There, $J=0$ means $F^2=F^4=0$, and the tensor is $v_{abcd}=F^0\delta_{ac}\delta_{bd}$. This is the uniform model with $J=0$, for which $R=0$ for all matrices. A full-tensor code run with $F^0=U-J$, $F^2=F^4=0$ and the double counting of Eq.~\eqref{eq:dc} with $J=0$ must therefore reproduce the Dudarev energy and potential for any occupation matrices, provided that the projectors are the same. Run with $U=7$ eV and $J=1$ eV, it should differ: for the nickel ion above, at fixed occupations and $F^4/F^2=0.625$, by $-0.34$ eV. This number depends on the ratio: it runs from $-0.38$ to $-0.30$ eV as $F^4/F^2$ goes from 0.55 to 0.70. The numerical output below lists the values to more digits.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Input U = 7.00 eV, J = 1.00 eV, U-J = 6.00 eV
Input F4/F2 = 0.625 (no unit)
Slater integrals F0, F2, F4 = 7.000, 8.615, 5.385 eV
Input occupation per orbital, up t2g = 0.99
Input occupation per orbital, up eg = 0.97
Input occupation per orbital, down t2g = 0.98
Input occupation per orbital, down eg = 0.15
Electrons up, down, total = 4.91, 3.24, 8.15
Spin imbalance N_up - N_dn = 1.67 electrons
Tr(n - n n), spin up = 0.0879
Tr(n - n n), spin down = 0.3138
Interaction energy, uniform U and J = 191.9310 eV
Double-counting energy = 190.7259 eV
Their difference = 1.2051 eV
Dudarev penalty = 1.2051 eV
Dudarev penalty = 1.9308e-19 J
Potential up t2g: uniform -2.940 eV, full tensor -2.663 eV
Potential up eg: uniform -2.820 eV, full tensor -3.235 eV
Potential down t2g: uniform -2.880 eV, full tensor -3.159 eV
Potential down eg: uniform 2.100 eV, full tensor 2.518 eV
eg spin splitting, uniform = 4.920 eV
eg spin splitting, full tensor = 5.754 eV
Correction energy, full tensor = 0.8661 eV
Full tensor minus penalty = -0.3390 eV
Direct integrals a!=b, min, max = 6.370, 7.288 eV
Direct integral a=b = 8.143 eV
Exchange integrals a!=b, min, max = 0.427, 0.886 eV
Mean of all direct integrals = 7.000 eV
Mean exchange integral a!=b = 0.714 eV
Mean direct minus exchange a!=b = 6.000 eV
Penalty with occupations times 0.95 = 2.2490 eV
Penalty with U larger by 1 eV = 1.4060 eV
Change from spin-averaged double counting = -0.6972 eV
Frame term R, this ion, frame turned 22.5 deg = 0.0166 eV
Frame term R, ideal low-spin d6, same turn = 1.0000 eV
Largest error of reduction with R, random tests = 2.3e-13 eV
Largest |R| in those random tests = 0.083 eV
\end{verbatim}
